\section*{Shortest Unstable Ripple on a Stressed Solid Surface}

\section{Problem}

A thick, isotropic, linearly elastic solid has a flat free surface and carries a uniform in-plane stress \(\sigma\) along \(x\). Its Young modulus is \(E\), its Poisson ratio \(\nu\) and its surface energy per area \(\gamma\). Material is moved along the surface until the profile is
\begin{equation}
h(x)=a\cos kx,\qquad ak\ll1,\qquad \lambda=\frac{2\pi}{k}.
\end{equation}

(a) Which wavelengths lower the total energy, and what is the lower edge of that range?

(b) Evaluate the edge for a sputtered TaN coating 200 nm thick on silica-covered silicon. Take the rough values \(E=300\) GPa, \(\nu=0.25\), \(\gamma=1.5\ \mathrm{J/m^2}\) and a compressive stress of 3 GPa, equal in both in-plane directions.

(c) How do a soft base, heating and slow surface diffusion alter the conclusion?

\section{Assumptions and conventions}

The solid occupies \(z<h(x)\), and tension is positive. Before rippling, the stresses are \(\sigma_{xx}=\sigma\) and \(\sigma_{yy}=\sigma_T\), with no others. The mean of \(h\) is zero, so volume is conserved. The added displacement is periodic in \(x\), vanishes at depth and has no component along \(y\); the mean strain therefore stays fixed. The surface energy is counted per area measured before the added displacement, and is taken as independent of orientation and strain; surface stress is thereby left out.

Angle brackets denote an average over one wavelength, and energies are per projected area. The problem is classical. In atomic units, stress and modulus are in hartree/bohr\(^3\) and \(\gamma\) in hartree/bohr\(^2\), and the equations below keep their form. For the example, \(1\ \mathrm{GPa\,nm}=1\ \mathrm{J/m^2}\), so no conversion factor is needed.

\section{Solution of (a)}

\subsection{The cost of extra surface}

A surface element of slope \(h'\) has length \(\sqrt{1+h'^2}\,dx\). Expanding the root to second order gives
\begin{align}
\Delta F_s&=\gamma\left\langle\sqrt{1+h'^2}-1\right\rangle
\simeq\frac{\gamma}{2}\langle h'^2\rangle \nonumber\\
&=\frac{\gamma a^2k^2}{2}\langle\sin^2kx\rangle
=\frac{\gamma a^2k^2}{4}.
\end{align}

\subsection{The added stress}

Let \(s_{ij}\) be the stress added by rippling. The outward normal is proportional to \((-h',1)\) in the \((x,z)\) plane. Zero traction on the surface requires
\begin{align}
-h'(\sigma+s_{xx})+s_{xz}&=0,\\
-h's_{xz}+s_{zz}&=0.
\end{align}
The added stresses are themselves of first order in \(ak\), so their products with \(h'\) are dropped. To first order the conditions can be imposed at \(z=0\):
\begin{equation}
s_{xz}=\sigma h'=-\sigma ak\sin kx,\qquad s_{zz}=0.
\label{bc}
\end{equation}

Equilibrium is satisfied identically by writing \(s_{xx}=\phi_{zz}\), \(s_{zz}=\phi_{xx}\) and \(s_{xz}=-\phi_{xz}\), where subscripts on \(\phi\) are derivatives. For an isotropic solid in plane strain, compatibility of the strains requires \(\nabla^4\phi=0\). Try the decaying function
\begin{equation}
\phi=\frac{B}{k}\,z e^{kz}\cos kx.
\end{equation}
Its Laplacian is \(2Be^{kz}\cos kx\), whose own Laplacian vanishes, so \(\phi\) is admissible. Differentiation gives
\begin{align}
s_{xx}&=B(2+kz)e^{kz}\cos kx,\\
s_{zz}&=-Bkz\,e^{kz}\cos kx,\\
s_{xz}&=B(1+kz)e^{kz}\sin kx.
\end{align}
At \(z=0\) the normal stress \(s_{zz}\) vanishes, as required. Matching the shear stress to \eqref{bc} gives \(B=-\sigma ak\). The total stress along the surface is then
\begin{equation}
\sigma+s_{xx}(x,0)=\sigma(1-2ak\cos kx).
\label{surfstress}
\end{equation}
Its magnitude falls at the crests and rises at the troughs, for tension and compression alike. Moving material from trough to crest therefore takes it from a highly stressed place to a less stressed one.

\subsection{The surface displacement}

There is no added strain along \(y\), so Hooke's law gives \(s_{yy}=\nu(s_{xx}+s_{zz})\). Hence
\begin{align}
\epsilon_{xx}&=\frac{s_{xx}-\nu(s_{yy}+s_{zz})}{E}\nonumber\\
&=\frac{(1-\nu^2)s_{xx}-\nu(1+\nu)s_{zz}}{E}.
\end{align}
At the surface \(s_{zz}=0\) and \(s_{xx}=-2\sigma ak\cos kx\). Integrating \(\epsilon_{xx}=\partial u_x/\partial x\), and omitting a rigid translation, gives
\begin{equation}
u_x=-\frac{2(1-\nu^2)\sigma a}{E}\sin kx.
\end{equation}
Since \(h'=-ak\sin kx\), this can be written
\begin{equation}
u_x=C\sigma h',\qquad C=\frac{2(1-\nu^2)}{Ek}.
\label{C}
\end{equation}
The compliance \(C\) is the surface displacement per unit shear traction at wave number \(k\).

\subsection{The elastic release}

The change in strain-energy density has a part linear in the added strain and a quadratic part. The linear part is \(\sigma\epsilon_{xx}+\sigma_T\epsilon_{yy}=\sigma\epsilon_{xx}\), because \(\epsilon_{yy}=0\). The transverse stress thus drops out. Integrate \(\sigma\,\partial u_x/\partial x\) over the body with the divergence theorem. The two vertical sides of one period cancel, and the deep boundary contributes nothing. On the surface, \(n_x\,ds=-h'dx\), so
\begin{equation}
\Delta F_{\mathrm{lin}}=-\sigma\langle h'u_x\rangle.
\end{equation}
The quadratic part is half the work of the added surface traction, because the added stress is in equilibrium inside the body:
\begin{equation}
\Delta F_{\mathrm{quad}}=\frac12\langle s_{xz}u_x\rangle
=\frac{\sigma}{2}\langle h'u_x\rangle.
\end{equation}
The uniform initial energy density contributes no change, since the volume is fixed. Adding the two parts and using \eqref{C} gives
\begin{align}
\Delta F_e&=-\frac{\sigma}{2}\langle h'u_x\rangle
=-\frac{C\sigma^2}{2}\langle h'^2\rangle\nonumber\\
&=-\frac{C\sigma^2a^2k^2}{4}
=-\frac{(1-\nu^2)\sigma^2ka^2}{2E}.
\label{release}
\end{align}

\subsection{The balance}

The total change is
\begin{align}
\Delta F&=\frac{\gamma a^2k^2}{4}-\frac{(1-\nu^2)\sigma^2ka^2}{2E}
=\frac{\gamma a^2k}{4}(k-k_c),\label{total}\\
k_c&=\frac{2(1-\nu^2)\sigma^2}{E\gamma}.
\end{align}
The energy falls when \(k<k_c\), that is, when \(\lambda>\lambda_c\) with
\begin{equation}
\boxed{\lambda_c=\frac{2\pi}{k_c}
=\frac{\pi E\gamma}{(1-\nu^2)\sigma^2}.}
\label{main}
\end{equation}
At \(\lambda_c\) itself the energy change vanishes to second order in \(a\). Higher orders would decide its sign there, so \(\lambda_c\) marks only the lower edge of the range that is unstable at small amplitude. The surface cost varies as \(k^2\) and the release as \(k\), which is why short waves are stable and long ones unstable. As \(\sigma\to0\), \(\lambda_c\) diverges and surface energy keeps every finite wavelength flat.

\section{Solution of (b)}

The plane-strain modulus is \(E/(1-\nu^2)=300/0.9375=320\) GPa. Therefore
\begin{equation}
\lambda_c=\frac{\pi(320)(1.5)}{3^2}\ \mathrm{nm}
\simeq168\ \mathrm{nm}\simeq1680\ \text{\AA}.
\end{equation}
The corresponding wave number is \(k_c=0.0375\ \mathrm{nm^{-1}}\).

A ripple at twice this wavelength, 335 nm, shows the balance. With \(a=2\) nm, \(ak=0.0375\). The surface cost is \(0.527\ \mathrm{mJ/m^2}\) and the elastic change is \(-1.055\ \mathrm{mJ/m^2}\). The release is twice the cost, as \eqref{total} requires at \(k=k_c/2\).

For this ripple the traction-free conditions were also solved numerically on the curved boundary, and the strain energy was integrated over the body. The elastic change was \(-1.054\ \mathrm{mJ/m^2}\), about 0.1\% smaller in magnitude than \eqref{release}. The stress magnitudes were 2.775 GPa at the crest and 3.225 GPa at the trough, in agreement with \(3(1\mp2ak)\) GPa. The same calculation with \(ak=0.01\) and equal in-plane stresses put the threshold at 167.6 nm, which agrees with \eqref{main} to the digits printed in the numerical output.

\section{Solution of (c)}

\subsection{A layer on another solid}

Suppose the stressed solid is a layer of thickness \(H\) bonded to a base. The interface is flat, so \(n_x=0\) there and the divergence theorem adds no interface term. The release is still \(-C\sigma^2a^2k^2/4\), but \(C\) now belongs to the layered solid. Equating it to the surface cost gives
\begin{equation}
\gamma=\sigma^2C(k).
\label{layer}
\end{equation}

To find \(C\), let \(y=-z\) denote depth in this calculation only, instead of the in-plane direction used above, and write the displacements as \(u_x=U(y)\sin kx\) and \(u_y=W(y)\cos kx\), where \(u_y\) here points into the solid. A surface shear traction \(P\sin kx\) leads to the potential energy
\begin{align}
\Pi={}&\frac14\int_0^\infty\Big[(\Lambda+2G)(k^2U^2+W'^2)
+2\Lambda kUW'\nonumber\\
&\qquad+G(U'-kW)^2\Big]dy-\frac12PU(0).
\end{align}
Here \(G=E/[2(1+\nu)]\) and \(\Lambda=E\nu/[(1+\nu)(1-2\nu)]\) take the values of the material at each depth. The factor \(1/4\) combines the \(1/2\) of elastic energy with the \(1/2\) from averaging a squared sine or cosine. Minimizing \(\Pi\) gives \(U(0)=CP\). The minimization was done numerically, with displacements varying linearly between closely spaced depths.

The base is silica, with rough values of 70 GPa for its modulus and 0.17 for its Poisson ratio. It is treated as infinitely thick. For the 10 nm barrier below, this requires about 50 nm of oxide or more; with silicon taken as isotropic (165 GPa, 0.22), the threshold rises from 121 nm to about 128 nm for 20 nm of oxide and about 138 nm for 2 nm. For the 200 nm coating, \(k_cH=0.0375\times200=7.5\). At the interface the added stress has fallen to a fraction of order \(kH\,e^{-kH}\simeq0.004\) of its surface value, and the base changes \(C\) by only 0.003\%. The half-space formula is adequate there.

For a 10 nm barrier at the same stress, \eqref{layer} gives 121 nm, which is 28\% below the half-space value. The wave is about twelve times as long as the barrier is thick, so the added strain reaches into the softer silica, which raises \(C\). The result concerns the onset at small amplitude; a ripple whose amplitude approaches 10 nm would expose the base.

A rigid base gives a contrasting limit. When \(kH\ll1\), variations along \(x\) are slow and the layer responds mainly in simple shear. Its displacement is zero at the base and \(u_x=s_{xz}H/G\) at the surface, so \(C\to H/G\). Equation \eqref{layer} then shows that very long waves are unstable only if
\begin{equation}
H>\frac{G\gamma}{\sigma^2}.
\end{equation}
For the TaN values this thickness is 20 nm. The cutoff belongs to the ideally rigid base only. On any thick base of finite modulus, \(C\) again grows as \(1/k\) at small \(k\), so sufficiently long waves remain unstable; a stiff base merely pushes the edge outward, to about 300 nm for a 10 nm layer on a base with a modulus near 1000 GPa.

\subsection{Heating}

Suppose the coating expands more than the silicon wafer by \(\Delta\alpha=3\times10^{-6}\ \mathrm{K^{-1}}\), a rough value. Heating from 293 to 673 K while the coating is forced to follow the smaller lateral expansion of the wafer adds a compressive elastic strain \(\Delta\alpha\,\Delta T\) in both directions. For equal in-plane stresses, Hooke's law reads \(\epsilon=(1-\nu)\sigma/E\). The added stress magnitude is
\begin{equation}
\frac{E\Delta\alpha\Delta T}{1-\nu}
=\frac{300(3\times10^{-6})(380)}{0.75}
=0.456\ \mathrm{GPa}.
\end{equation}
With \(E\), \(\nu\) and \(\gamma\) held fixed, the total of 3.456 GPa lowers \(\lambda_c\) to 126 nm. A 15\% rise in stress shortens the wavelength by 25\%, because stress enters squared.

\begin{center}
\begin{tabular}{lcc}
\hline
Case & Stress (GPa) & \(\lambda_c\) (nm)\\
\hline
200 nm coating, 293 K & 3.00 & 168\\
200 nm coating, 673 K & 3.46 & 126\\
10 nm barrier on silica, 293 K & 3.00 & 121\\
\hline
\end{tabular}
\end{center}

\subsection{The time needed}

An energy decrease permits a ripple to grow but does not supply the transport. Assume that material moves by surface diffusion in whole TaN formula units of volume \(\Omega\), with diffusivity \(D_s\) and areal density \(n_s\). Write \eqref{total} as \(\Delta F=ga^2/4\), where \(g=\gamma k(k-k_c)\). Varying \(a\) shows that the energy change per unit added height is \(gh\), so the chemical potential varies as \(\Omega gh\). The surface flux and volume conservation are
\begin{align}
J&=-\frac{D_sn_s}{k_BT}\frac{\partial(\Omega gh)}{\partial x},\\
\frac{\partial h}{\partial t}&=-\Omega\frac{\partial J}{\partial x}
=-Mk^2gh,\qquad M=\frac{D_sn_s\Omega^2}{k_BT}.
\end{align}
The growth rate is therefore
\begin{equation}
r=M\gamma k^3(k_c-k).
\end{equation}
Setting \(dr/dk=M\gamma k^2(3k_c-4k)=0\) gives \(k=3k_c/4\). The fastest wavelength is \(4\lambda_c/3\), and
\begin{equation}
r_{\max}=M\gamma\left(\frac{3k_c}{4}\right)^3\frac{k_c}{4}
=\frac{27}{256}M\gamma k_c^4.
\end{equation}

How mobile must the surface be for one factor of \(e\) in amplitude during an hour at 673 K? Set \(r_{\max}t=1\) and estimate \(n_s=\Omega^{-2/3}\), so that \(n_s\Omega^2=\Omega^{4/3}\). Then
\begin{equation}
D_s=\frac{256\,k_BT}{27\,\gamma k_c^4\,t\,\Omega^{4/3}}.
\end{equation}
With \(k_c=2\pi/126.3\ \mathrm{nm^{-1}}\), \(t=3600\) s and the rough volume \(\Omega=0.020\ \mathrm{nm^3}\), this is about \(5\times10^{-12}\ \mathrm{cm^2/s}\). The fastest wavelength is 168 nm; its closeness to the room-temperature \(\lambda_c\) is a coincidence of the chosen numbers.

If \(D_s=D_0e^{-Q/k_BT}\), with an assumed \(D_0=10^{-3}\ \mathrm{cm^2/s}\), the required diffusivity corresponds to
\begin{equation}
Q=k_BT\ln\frac{D_0}{D_s}\simeq1.1\ \mathrm{eV}.
\end{equation}
For this prefactor, a larger activation energy means less than one factor of \(e\) in the hour. The surface can then stay nearly flat although a ripple would lower its energy.

\section{Reading the estimate for real coatings}

Sputtered nitride films can carry gigapascal compressive stresses, but the stress and surface energy depend on deposition. A thickness of 200 nm suits a protective coating; barriers in copper wiring can be only a few nanometres thick and are later covered by metal. Covering removes the free surface assumed here. Even before covering, such a thin film does not behave as a half-space: for the 10 nm example a thick silica base moves the threshold from 168 to 121 nm. Grain boundaries, elastic anisotropy, plastic flow and chemical change are also left out. With the other inputs fixed, a 10\% higher stress shortens \(\lambda_c\) by 17\%, while a 10\% higher surface energy lengthens it by 10\%.

Surface stress is a further omission. A surface stress \(f\) on a curved surface adds a normal traction of amplitude \(fak^2\), against the shear amplitude \(\sigma ak\) retained above. Their ratio is \(fk/\sigma\), or about 2\% at \(k_c\) if \(f\) is as large as \(\gamma\). Including this traction with \(f=\gamma\) lengthens \(\lambda_c\) under compression by about 1\% for the thick coating and 3\% for the 10 nm barrier, and shortens it by similar amounts under tension. Terms of second order in the displacement gradient, acting with the initial stress, are also dropped; they shift \(\lambda_c\) by a relative amount of order \(\sigma/E=1\%\). The third digit of the tabulated wavelengths is therefore not significant.

Loss of adhesion may compete with rippling. With equal in-plane stresses the stored energy is
\begin{equation}
\frac{H}{2}(\sigma\epsilon+\sigma\epsilon)
=\frac{(1-\nu)\sigma^2H}{E}=4.5\ \mathrm{J/m^2}
\end{equation}
for the 200 nm coating at 3 GPa. Detaching the whole film with this energy alone is possible only if separating the interface costs less than that, and a compressed film must also buckle or find an edge to release its energy. The value is a scale and not a strict bound for a local buckle: on a compliant base the bonded film beside the buckle relaxes as well, and the energy released per area at the buckle edge can exceed the stored energy per area, reaching roughly \(5\ \mathrm{J/m^2}\) here if the silica is several micrometres thick. Setting \(H=\lambda_c\) gives a stored energy of \(\pi\gamma/(1+\nu)=3.8\ \mathrm{J/m^2}\), independent of stress. A coating as thick as its own threshold wavelength thus stores an energy comparable to a few times \(\gamma\), and its adhesion should be examined together with its surface stability.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS: rough TaN coating values
Young modulus = 300 GPa
Poisson ratio = 0.25 (dimensionless)
surface energy = 1.50 J/m^2
compressive stress magnitude = 3.00 GPa
coating thickness = 200 nm
MAIN RESULT
plane-strain modulus = 320.0 GPa
critical wave number = 0.03750 nm^-1
critical wavelength = 167.6 nm
critical wavelength converted = 1676 angstrom
rippled-body numerical threshold = 167.6 nm
RIPPLE AT TWICE THE CRITICAL WAVELENGTH
wavelength = 335.1 nm
amplitude = 2.0 nm
amplitude times wave number = 0.0375 (dimensionless)
surface cost, formula = 0.5273 mJ/m^2
surface cost, numerical = 0.5272 mJ/m^2
elastic change, formula = -1.0547 mJ/m^2
elastic change, numerical = -1.0536 mJ/m^2
crest stress magnitude = 2.775 GPa
trough stress magnitude = 3.225 GPa
NEGLECTED EFFECTS: SUBSTRATE
silica Young modulus, rough = 70 GPa
silica Poisson ratio, rough = 0.17 (dimensionless)
compliance change, thick coating = 0.0030 percent
thin barrier thickness = 10 nm
thin barrier critical wavelength = 121.2 nm
NEGLECTED EFFECTS: HEATING AND ADHESION
room temperature = 293 K
anneal temperature = 673 K
expansion difference, rough = 3.0e-06 K^-1
added compressive stress = 0.456 GPa
hot stress magnitude = 3.456 GPa
hot critical wavelength = 126.3 nm
stored energy in coating = 4.50 J/m^2
stored energy at H = lambda_c = 3.77 J/m^2
surface-stress traction ratio = 1.88 percent
NEGLECTED EFFECTS: MASS TRANSPORT AT ANNEAL
formula-unit volume, rough = 0.020 nm^3
hold time = 3600 s
fastest wavelength = 168.3 nm
surface diffusivity for one e-fold = 4.90e-12 cm^2/s
assumed diffusion prefactor = 1.0e-03 cm^2/s
corresponding activation energy = 1.11 eV
\end{verbatim}
